Freeze-out in nitrogen-doped 4H-SiC: two donor sites against one averaged level

**Question**

A uniform, field-free layer of 4H-SiC in thermal equilibrium contains N_D nitrogen donors per unit volume. Half sit on hexagonal sites with binding energy E_h, and half on cubic sites with binding energy E_c > E_h. There are also N_A acceptors, with N_A < N_D. Take every acceptor to be filled by an electron, neglect holes, and treat the free electrons as non-degenerate. A donor is either ionised or holds one electron in a single orbital state with two spin directions.

Energies are measured from the conduction-band edge, n is the free-electron density, E_F the Fermi level and k Boltzmann's constant. The "averaged model" places all N_D donors at

Ē = (E_h + E_c)/2,

with everything else unchanged. Write Δ = E_c − E_h.

For numbers use N_D = 1.0×10¹⁶ cm⁻³, N_A = 5.0×10¹⁴ cm⁻³, E_h = 60 meV and E_c = 110 meV. The band has three equivalent valleys with principal masses 0.58, 0.31 and 0.33 electron masses. The energies and masses are rough typical values.

**(a) Find the relation between n and E_F, and express the ionised fraction of each kind of donor through n.**

*Answer.* Let q be the wave vector measured from a valley minimum. With M_c valleys and two spin directions, Boltzmann occupation gives

n = [2M_c/(2π)³] exp(E_F/kT) ∫d³q exp[−Σᵢ ħ²qᵢ²/(2mᵢkT)].

The integral is a product of three Gaussian integrals, each equal to √(2πmᵢkT)/ħ. Since 2πħ = h, the result is

n = N_c exp(E_F/kT),
N_c = 2M_c(2πm_d kT/h²)^{3/2},
m_d = (m₁m₂m₃)^{1/3}.

The anisotropy therefore enters only through the geometric mean of the masses, here 0.39 electron masses per valley.

For a donor of binding energy E_i the bound level lies at −E_i. The empty donor has statistical weight 1. The occupied donor has weight 2 exp[(E_F + E_i)/kT], the 2 coming from spin. The probability of being ionised is

f_i = 1/{1 + 2 exp[(E_F + E_i)/kT]}.

Substituting exp(E_F/kT) = n/N_c gives

f_i = K_i/(K_i + n),
K_i = (N_c/2) exp(−E_i/kT).

K_i has the units of density: it is the electron density at which half the donors of that kind are ionised.

**(b) Obtain the equation for n in both models, and show that each has one positive solution.**

*Answer.* The positive charge of the ionised donors balances the free electrons and the filled acceptors:

n + N_A = (N_D/2)[K_h/(K_h + n) + K_c/(K_c + n)].   (1)

As n grows from zero, the left side rises from N_A without limit, while the right side falls from N_D towards zero. Since N_A < N_D, they meet once.

To clear the denominators, multiply by (K_h + n)(K_c + n), which is positive for n > 0, so no positive solution is gained or lost:

(n + N_A)[n² + (K_h + K_c)n + K_hK_c] = (N_D/2)[2K_hK_c + (K_h + K_c)n].

Collecting powers of n,

n³ + (N_A + K_h + K_c)n² + [K_hK_c + (N_A − N_D/2)(K_h + K_c)]n − K_hK_c(N_D − N_A) = 0.   (2)

In the averaged model the corresponding constant is

K̄ = (N_c/2) exp(−Ē/kT) = √(K_hK_c),

because averaging the energies averages the exponents. Neutrality is now n + N_A = N_D K̄/(K̄ + n), or

n² + (N_A + K̄)n − K̄(N_D − N_A) = 0.   (3)

The product of its roots is negative, so one is positive. Rationalising the usual formula avoids subtracting nearly equal numbers:

n = 2K̄(N_D − N_A)/{N_A + K̄ + √[(N_A + K̄)² + 4K̄(N_D − N_A)]}.

**(c) For which temperatures does the averaged model give too few electrons, and for which too many?**

*Answer.* First compare the ionised fractions at the same n. Define

a = Δ/(2kT), y = ln(K̄/n).

Then K_h = K̄eᵃ, K_c = K̄e⁻ᵃ and n = K̄e⁻ʸ, so that

f_h = 1/[1 + e^{−(y+a)}], f_c = 1/[1 + e^{−(y−a)}].

Using 1/(1 + e⁻ᶻ) = ½ + ½ tanh(z/2), the mean fraction for two sites is

f_two = ½ + ¼{tanh[(y+a)/2] + tanh[(y−a)/2]}.

The sum of hyperbolic tangents follows from

tanh A + tanh B = sinh(A+B)/(cosh A cosh B),
cosh A cosh B = ½[cosh(A+B) + cosh(A−B)].

Here A + B = y and A − B = a. Hence

f_two = ½ + ½ sinh y/(cosh y + cosh a).

Setting a = 0 gives the averaged model, f_avg = ½ + ½ sinh y/(cosh y + 1). Subtracting,

f_two − f_avg = −½ sinh y (cosh a − 1)/[(cosh y + cosh a)(cosh y + 1)].   (4)

Every factor except sinh y is positive. Splitting the level thus raises the ionised fraction when y < 0, where the averaged level is less than half ionised, and lowers it when y > 0. At y = 0 the hexagonal sites gain what the cubic sites lose.

The two models do not have the same n, so this must be carried over to the solutions. Consider

G(n) = n + N_A − N_D f_two(n),

which increases with n and vanishes at n_two. At the averaged solution, n_avg + N_A = N_D f_avg, and therefore

G(n_avg) = N_D(f_avg − f_two), evaluated at n_avg.

If f_two exceeds f_avg there, G is negative and n_two lies above n_avg. If f_two is smaller, n_two lies below.

It remains to decide whether n_avg is above or below K̄. The function n + N_A − N_D K̄/(K̄ + n) also increases with n, and at n = K̄ it equals K̄ + N_A − N_D/2. Thus n_avg > K̄, meaning y < 0, precisely when K̄ < N_D/2 − N_A. The boundary is

K̄(T×) = N_D/2 − N_A.   (5)

Since K̄ varies as T^{3/2} exp(−Ē/kT), it rises steadily from zero without limit. There are two cases:

- If N_A < N_D/2, there is one crossing temperature T×. The averaged model gives too few electrons below it and too many above it.
- If N_A ≥ N_D/2, equation (5) has no solution at T > 0, and the averaged model gives too many electrons at every T > 0.

At the crossing both models have n = N_D/2 − N_A. Neither this density nor T× depends on Δ if Ē is held fixed.

**(d) Find the freeze-out limits and their activation energies.**

*Answer.* As T → 0, both K_h and K_c tend to zero. So does n: if it stayed finite, both ionised fractions would vanish and (1) would require n + N_A = 0. Equation (1) then becomes

f_h + f_c → 2N_A/N_D.

From f_i/(1 − f_i) = K_i/n, the two fractions are also linked by

f_c/(1 − f_c) = e^{−2a} f_h/(1 − f_h), with e^{−2a} → 0.

*Weak compensation, 0 < N_A < N_D/2.* The sum of the fractions is below 1, so f_h stays away from 1 and the link forces f_c → 0. Then f_h → 2N_A/N_D, and n = K_h(1 − f_h)/f_h gives

n_two → K_h(N_D/2 − N_A)/N_A.

The cubic sites are full, and the Fermi level is set by the partly filled hexagonal sites. The activation energy, defined as the slope of ln(nT^{−3/2}) against −1/kT, is E_h.

*Strong compensation, N_A > N_D/2.* The sum exceeds 1, so f_c cannot vanish. The link then forces f_h → 1, leaving f_c → 2N_A/N_D − 1 and

n_two → K_c(N_D − N_A)/(N_A − N_D/2).

The acceptors have emptied the hexagonal sites, and the activation energy is E_c.

*The averaged model, N_A > 0.* Here f → N_A/N_D, so

n_avg → K̄(N_D − N_A)/N_A,

with activation energy Ē. For weak compensation the ratio of the models is

n_two/n_avg → exp(Δ/2kT)(N_D/2 − N_A)/(N_D − N_A),

which grows without limit on cooling. Moving the single level to E_h repairs the slope but not the prefactor. Replacing K̄ by K_h gives a density too large by (N_D − N_A)/(N_D/2 − N_A), or 9.5/4.5 = 2.1 for the present doping, because all the donors are then counted as shallow.

*The boundary, N_A = N_D/2.* Inserting f_two into neutrality gives sinh y/(cosh y + cosh a) = 2n/N_D. With n = K̄e⁻ʸ,

sinh y = (2K̄/N_D)e⁻ʸ(cosh y + cosh a).

The right side is positive, so y > 0, and then e⁻ʸ(cosh y + cosh a) ≤ 1 + cosh a. But K̄ cosh a = (K_h + K_c)/2 → 0, so y → 0 and n_two → K̄. The averaged model has the same limit.

*No acceptors, N_A = 0.* At low temperature n is much larger than K_h and K_c, and (1) becomes n = (N_D/2)(K_h + K_c)/n. Hence

n_two² → N_D K̄ cosh a, n_avg² → N_D K̄,
n_two/n_avg → √cosh a.

Since K_c is negligible beside K_h, n_two → √(N_D K_h/2). The exponential now contains E_h/2, because each free electron leaves behind one ionised donor. Any nonzero N_A ends this behaviour once n is no longer large compared with N_A.

**(e) Compare the models near full ionisation.**

*Answer.* When n is much smaller than both K_h and K_c, the neutral fraction is 1 − f_i = n/(K_i + n) ≈ n/K_i. The density of neutral donors is N_D − N_A − n, so to first order

N_D − N_A − n_two ≈ (N_D/2)n(1/K_h + 1/K_c) = (N_D n/K̄) cosh a.

For the averaged model the factor cosh a is absent. Suppose now that N_D is also much smaller than K_c. The neutral donors are then few compared with the free electrons, so n may be replaced by N_D − N_A on the right in both models. The ratio of the neutral-donor densities is cosh(Δ/2kT), while the relative difference between the electron densities is small. Under strong compensation, n ≪ K_c alone does not ensure this: n can be so small that even a few neutral donors matter beside it.

**(f) Evaluate both models from 40 to 500 K. Show the arithmetic at 77 K, at the crossing and at 300 K.**

*Answer.* At 77 K, kT = 6.64 meV and N_c = 2.385×10¹⁸ cm⁻³. This gives

K_h = 1.410×10¹⁴ cm⁻³,
K_c = 7.53×10¹⁰ cm⁻³,
K̄ = 3.258×10¹² cm⁻³.

K_c is so small that the cubic sites can be taken as neutral. Equation (1) then reduces to

n² + (N_A + K_h)n − K_h(N_D/2 − N_A) = 0.

In cm⁻³, the linear coefficient is 6.41×10¹⁴, and four times the last product is 4 × 1.410×10¹⁴ × 4.5×10¹⁵ = 2.54×10³⁰. Thus

n_two ≈ ½[√(0.41×10³⁰ + 2.54×10³⁰) − 6.41×10¹⁴] ≈ 5.4×10¹⁴ cm⁻³,

in agreement with the full cubic. For the averaged model, N_A + K̄ = 5.03×10¹⁴ cm⁻³ and

n_avg = 2 × 3.258×10¹² × 9.5×10¹⁵/(5.03×10¹⁴ + 6.14×10¹⁴) = 5.5×10¹³ cm⁻³.

The density from the averaged model is too low by a factor of 9.7.

For the crossing, (5) requires K̄ = 5.0×10¹⁵ − 0.5×10¹⁵ = 4.5×10¹⁵ cm⁻³. Try 150 K, half of 300 K. There kT = 12.93 meV, and N_c is the 300 K value of 1.834×10¹⁹ cm⁻³ divided by 2^{3/2}, or 6.48×10¹⁸ cm⁻³. Then

K̄ = 3.24×10¹⁸ exp(−85/12.93) ≈ 4.5×10¹⁵ cm⁻³,

so T× is 150 K to the nearest kelvin.

The solutions of (2) and (3), in cm⁻³, are:

T (K) | n_two | n_avg | n_avg/n_two
40 | 1.1×10¹¹ | 1.7×10⁸ | 0.0015
77 | 5.4×10¹⁴ | 5.5×10¹³ | 0.10
100 | 1.9×10¹⁵ | 6.8×10¹⁴ | 0.37
150 | 4.5×10¹⁵ | 4.5×10¹⁵ | 1.00
200 | 7.0×10¹⁵ | 7.7×10¹⁵ | 1.10
300 | 9.12×10¹⁵ | 9.24×10¹⁵ | 1.013
500 | 9.46×10¹⁵ | 9.47×10¹⁵ | 1.001

At 40 K, 10.0% of the hexagonal donors are ionised, which is 2N_A/N_D: the electrons lost to the acceptors account for nearly all the ionisation. At 150 K, 87% of the hexagonal donors are ionised but only 13% of the cubic ones. The averaged model replaces these unlike populations by one that is half ionised, and obtains the same n.

Above the crossing, the largest overestimate is 12% of the two-site density, near 180 K. At 300 K it is 1.3%. The neutral-donor densities there are 9.50×10¹⁵ − 9.12×10¹⁵ = 3.8×10¹⁴ cm⁻³ for two sites and 2.6×10¹⁴ cm⁻³ for the average. Their ratio is 1.44, while cosh(25/25.85) = 1.51. The first-order result of part (e) is therefore approximate at 300 K. At 500 K the ratio is 1.170 and the formula gives 1.173.

The slopes at 30 K are 60 meV for two sites and 85 meV for the averaged level. With N_A raised to 0.7N_D, the two-site slope becomes 110 meV, as part (d) requires.

**(g) Estimate the main effects left out, and say what the result means for a real layer.**

*Answer.* Of the effects estimated here, the largest at low temperature concern the bound states. Three equivalent valleys give three orbital combinations of the donor ground state. Suppose one lies lowest and the other two lie δ above it. With spin, the excited pair adds 4 exp[(E_F + E_i − δ)/kT] to the weight of the occupied donor. The factor 2 in K_i is therefore replaced by

g_i = 2 + 4 exp(−δ_i/kT).

For rough splittings of 8 meV on hexagonal and 45 meV on cubic sites, g_h at 77 K is 2 + 4 exp(−8/6.64) = 3.2, while g_c remains close to 2. More ways of binding an electron mean fewer free ones: n_two falls by 25% at 77 K and by 1.8% at 300 K.

Neighbouring charges can also lower the binding energies. A scale for this is the Coulomb energy at the mean donor spacing, e²N_D^{1/3}/(4πε₀ε_r), which is 3.1 meV for a rough relative permittivity of 10. Lowering both binding energies by this amount raises n_two by 31% at 77 K and by 0.4% at 300 K. At 77 K, however, most donors are neutral, so the charges lie farther apart than the donors do. Using the mean spacing of ionised donors and acceptors instead gives about 1.7 meV and a rise of about 16%. These are estimates of sensitivity, not calculated level shifts, and binding energies taken from doped samples may already contain part of it. The excited states and the lower binding energies change n_two in opposite directions, but these rough estimates do not show that the two corrections cancel.

Donors also have higher, hydrogen-like bound states close to the band edge. A rough second shell, bound by about 13 meV and holding 24 states when valleys and spin are counted, lowers n_two by only 0.6% at 77 K but by about 1.9% at 300 K, as much as the valley-orbit pair does there.

Three other omissions have smaller estimated effects:

- Fermi–Dirac statistics change n_two by about 0.005% at 77 K and less at 300 K.
- A second conduction band, taken 130 meV higher with the same masses, adds 4.9% to N_c at 500 K but only 0.02% to n, because the donors are almost fully ionised.
- With a gap of 3.2 eV and equal effective densities of states in the two bands, the intrinsic density at 500 K is about 3×10³ cm⁻³, so neglecting holes is safe here.

The chosen doping lies in the range of lightly doped 4H-SiC epitaxial layers. In a neutral region of such a layer, with N_D no higher than about 10¹⁶ cm⁻³ and at 300 K or above, this model gives an error below about 1.5% from averaging the levels (at 10¹⁶ cm⁻³ and 300 K, 1.25% without acceptors and 1.4% for strong compensation). That figure depends on the rough binding energies: at the doping used here, raising E_c from 110 to 120 meV increases the error at 300 K from 1.3% to 2.2%. Heavier doping can also increase it. With the original energies and N_A = 0.05N_D, it is about 5% at 300 K for N_D = 10¹⁷ cm⁻³. It does not keep growing, however: by (5) it vanishes in this model where N_D/2 − N_A = K̄, and it changes sign at still higher doping. At 77 K the averaged level fails badly. Real donors break the assumption of a single orbital state. Including the excited states in the two-site model, while leaving the averaged model unchanged, reduces the 77 K ratio n_two/n_avg from 9.7 to 7.2 and moves the crossing from 150 to 139 K; at 300 K it raises the overestimate by the averaged model from 1.3% to 3.2%. The tenfold discrepancy is thus a rough size, but its direction survives this correction. Equal sharing between the sites is a condition of the question; for other shares the simple crossing rule (5) does not apply as written. Nor do these densities apply inside a depletion region, where the field and space charge violate the assumptions of a uniform neutral layer.

Computed values

```
N_D = 1.0e+16 cm^-3, N_A = 5.0e+14 cm^-3
E_h, E_c, mean = 60, 110, 85 meV
valley masses (m_e): 0.58 0.31 0.33  valleys: 3
density-of-states mass per valley = 0.390 m_e
T = 77 K: kT = 6.64 meV, N_c = 2.385e+18 cm^-3
  K_h, K_c, K_mean = 1.410e+14, 7.528e+10, 3.258e+12 cm^-3
T = 300 K: kT = 25.85 meV, N_c = 1.834e+19 cm^-3
  K_h, K_c, K_mean = 9.002e+17, 1.301e+17, 3.423e+17 cm^-3
T(K)  n_two(cm^-3)  n_mean(cm^-3)  n_mean/n_two  ionised hex, cub
  40  1.107e+11     1.656e+08      0.0015        0.1000, 5.574e-08
  60  5.941e+13     1.127e+12      0.0190        0.1119, 7.951e-06
  77  5.384e+14     5.541e+13      0.1029        0.2075, 1.398e-04
 100  1.871e+15     6.837e+14      0.3653        0.4716, 2.689e-03
 150  4.503e+15     4.506e+15      1.0006        0.8740, 1.266e-01
 200  7.012e+15     7.732e+15      1.1026        0.9563, 5.462e-01
 250  8.560e+15     8.882e+15      1.0376        0.9805, 8.316e-01
 300  9.122e+15     9.237e+15      1.0126        0.9900, 9.345e-01
 400  9.401e+15     9.422e+15      1.0022        0.9962, 9.841e-01
 500  9.460e+15     9.466e+15      1.0006        0.9981, 9.939e-01
n_two/n_mean at 77 K = 9.72
crossing: T = 149.9 K, n = 4.50e+15 cm^-3
largest overestimate by mean level = 11.9 % at 182 K
activation energy at 30 K: two sites 60.0 meV, mean level 85.0 meV
same, two sites, N_A = 0.7 N_D: 110.0 meV
neutral-donor ratio at 500 K = 1.170, cosh = 1.173
Effects left out (change of two-site n):
valley-orbit splittings hex, cub = 8, 45 meV
Coulomb energy at donor spacing = 3.10 meV (eps_r = 10)
77 K: excited states -25.4 %, lower binding +31.4 %
77 K: Fermi-Dirac statistics -0.0048 %
300 K: excited states -1.8 %, lower binding +0.4 %
300 K: Fermi-Dirac statistics -0.0007 %
77 K: n with excited states / n_mean = 7.25
crossing with excited states in two-site model = 138.6 K
second band 130 meV up: N_c at 500 K +4.9 %, n +0.020 %
intrinsic density at 500 K (gap 3.2 eV) = 2.9e+03 cm^-3
```
